\section{Well width and valley masses from two intersubband absorption areas}

\subsection{The problem}

A model quantum well of the n-Ge/SiGe kind is grown along $z=[001]$, with $x=[100]$ and $y=[010]$ in the plane. Its electrons occupy four equivalent valleys, assumed to be ellipsoids of revolution with axes along the $\langle111\rangle$ directions, with mass $m_l$ along the axis and $m_t$ across it. The ellipsoids are assumed to be elongated, $m_l>m_t$. The barriers are taken as infinitely high at $z=0$ and $z=L$. The unknowns are $L$, $m_l$ and $m_t$.

The following values are made up for this exercise and rounded as data are. The errors are relative standard errors, independent of one another.

\begin{center}
\begin{tabular}{llll}
Datum & Symbol & Value & Error \\
\hline
transition energy & $E_{21}$ & 25.0 meV & 0.4\,\% \\
sheet density, all valleys & $N_s$ & 1.5 × 10¹¹ cm$^{-2}$ & 2\,\% \\
line area, field along $z$ & $S_z$ & 0.135 meV & 1\,\% \\
line area, field along $x$ & $S_x$ & 0.0290 meV & 1\,\%
\end{tabular}
\end{center}

The line lies at a frequency of 6.04 THz. The areas are defined as follows. Let $F$ be the amplitude of the oscillating field that acts on the electrons, and let $\tfrac12\sigma(\omega)F^2$ be the power absorbed per unit area of the well. Then
\begin{equation}
S=\int_{\text{line}}\frac{\sigma(\omega)}{\varepsilon_0c}\,d(\hbar\omega),
\end{equation}
which has the dimension of an energy. Any smooth background has been subtracted.

The further premises are these. The electrons are independent, they all start in the lowest subband, and the second subband is empty. The field is uniform across the well. The line is narrow enough to be treated as a delta function in energy. The valleys are not coupled to each other.

\subsection{Subbands of a tilted valley}

For a valley with unit axis vector $\mathbf n=(s_x,s_y,1)/\sqrt3$, where $s_x,s_y=\pm1$, the inverse mass tensor is
\begin{equation}
w_{ij}=\frac{\delta_{ij}}{m_t}+\left(\frac1{m_l}-\frac1{m_t}\right)n_in_j .
\end{equation}
The element that governs confinement defines the quantization mass $m_z$:
\begin{equation}
\frac1{m_z}=w_{zz}=\frac13\left(\frac1{m_l}+\frac2{m_t}\right).
\end{equation}
It is the same in all four valleys. Biaxial strain in the (001) plane does not separate them either. With strain components $\varepsilon_{xx}=\varepsilon_{yy}$, $\varepsilon_{zz}$ and no shear, a valley edge moves by $\Xi_d\,\mathrm{tr}\,\varepsilon+\Xi_u\,\mathbf n\cdot\varepsilon\cdot\mathbf n$, where $\Xi_d$ and $\Xi_u$ are the deformation potentials. Since $n_i^2=1/3$, the second term is $\Xi_u\,\mathrm{tr}\,\varepsilon/3$ for every valley. In equilibrium the four valleys are therefore equally populated.

The envelope Hamiltonian inside the well is $H=\tfrac12\sum_{ij}w_{ij}p_ip_j$. The terms that mix $p_z$ with $p_x$ and $p_y$ are removed by a phase factor:
\begin{equation}
\psi_{n\mathbf k}=e^{i(k_xx+k_yy)}\,e^{-i\kappa z}\,\varphi_n(z),
\qquad
\kappa=\frac{w_{xz}k_x+w_{yz}k_y}{w_{zz}},
\end{equation}
with $\varphi_n=\sqrt{2/L}\,\sin(n\pi z/L)$. Here $\mathbf k$ is measured from the valley minimum, and the in-plane normalization is left out. Substitution gives
\begin{equation}
E_n(\mathbf k)=\frac{\hbar^2\pi^2n^2}{2m_zL^2}
+\frac{\hbar^2}{2}\sum_{i,j=x,y}\left(w_{ij}-\frac{w_{iz}w_{jz}}{w_{zz}}\right)k_ik_j .
\end{equation}
The in-plane energy does not depend on $n$. Every electron thus has the same transition energy at fixed $\mathbf k$,
\begin{equation}
E_{n1}=\frac{\hbar^2\pi^2(n^2-1)}{2m_zL^2},
\qquad
E_{21}=\frac{3\pi^2\hbar^2}{2m_zL^2}.
\label{eq:energy}
\end{equation}
The energy fixes the product $m_zL^2$ and leaves the two factors open. A matrix element has to separate them.

\subsection{Dipoles and oscillator strengths}

The phase factors cancel in matrix elements of $z$ at fixed $\mathbf k$. With $2\sin a\sin b=\cos(a-b)-\cos(a+b)$ and, for a positive integer $k$,
\begin{equation}
\int_0^L z\cos\frac{k\pi z}{L}\,dz=\frac{L^2}{\pi^2k^2}\left[(-1)^k-1\right],
\end{equation}
the element between subbands 1 and $n$ vanishes for odd $n\geq3$. For even $n$ it is
\begin{equation}
z_{1n}=-\frac{2L}{\pi^2}\left[\frac1{(n-1)^2}-\frac1{(n+1)^2}\right]
=-\frac{8nL}{\pi^2(n^2-1)^2}.
\end{equation}
In particular,
\begin{equation}
|z_{12}|=\frac{16L}{9\pi^2}.
\label{eq:dipole}
\end{equation}
The overall sign depends on the phases chosen for the $\varphi_n$ and drops out of the absorption.

The oscillator strength for a field along $z$ is defined with the quantization mass. For even $n$,
\begin{equation}
f_{1n}=\frac{2m_zE_{n1}|z_{1n}|^2}{\hbar^2}
=\frac{64n^2}{\pi^2(n^2-1)^3},
\qquad
f_{12}=\frac{256}{27\pi^2}.
\end{equation}
Both $L$ and $m_z$ have cancelled, and $f_{12}$ equals 0.961.

The sum of the strengths follows from a double commutator. At $\mathbf k=0$ the confinement Hamiltonian is $H_z=p_z^2/(2m_z)$, and
\begin{equation}
[z,[H_z,z]]=\frac{\hbar^2}{m_z}.
\end{equation}
The function $z\varphi_1$ vanishes at both walls, so $H_z$ may act on it. Insertion of the complete set $\varphi_n$ then gives
\begin{equation}
\langle1|[z,[H_z,z]]|1\rangle=2\sum_nE_{n1}|z_{1n}|^2,
\qquad\text{hence}\qquad
\sum_nf_{1n}=1 .
\end{equation}
All lines above the first share the remainder, 3.93\,\% of the total strength.

\subsection{Which field components couple}

The velocity operator is $v_i=\sum_jw_{ij}p_j$. Between two subbands at the same $\mathbf k$, the operators $p_x$ and $p_y$ give constants times $\langle\varphi_2|\varphi_1\rangle=0$. The phase factor adds another constant to $p_z$, which drops out for the same reason. What remains is
\begin{equation}
\langle2|v_i|1\rangle=w_{iz}\langle\varphi_2|p_z|\varphi_1\rangle .
\end{equation}
A field along the in-plane unit vector $(e_x,e_y,0)$ therefore drives the transition in a valley whenever $w_{xz}e_x+w_{yz}e_y$ differs from zero. For the tilted valleys,
\begin{equation}
\frac{w_{xz}}{w_{zz}}=-s_x\rho,\qquad
\frac{w_{yz}}{w_{zz}}=-s_y\rho,\qquad
\rho=\frac{m_l-m_t}{2m_l+m_t}.
\end{equation}
If $m_l=m_t$, then $\rho=0$, and $z$ is the one field direction that couples.

For a real unit polarization vector $\mathbf e$ the squared velocity element is $|\langle2|v_z|1\rangle|^2$ times $(e_z-s_x\rho e_x-s_y\rho e_y)^2$. The average of this factor over the four valleys is
\begin{equation}
G(\mathbf e)=e_z^2+\rho^2(e_x^2+e_y^2),
\end{equation}
because each cross term occurs equally often with either sign.

\subsection{From the matrix element to the line area}

Let the electron charge be $-e$ and the field $F\mathbf e\cos\omega t$. The vector potential is $-(F/\omega)\mathbf e\sin\omega t$, and the coupling linear in it is $-(eF/\omega)\,\mathbf e\cdot\mathbf v\,\sin\omega t$. Half of this amplitude belongs to absorption. Fermi's golden rule gives the transition rate, averaged over valleys,
\begin{equation}
\Gamma=\frac{2\pi}{\hbar}\left(\frac{eF}{2\omega}\right)^2
|\langle2|v_z|1\rangle|^2\,G(\mathbf e)\,\delta(E_{21}-\hbar\omega).
\end{equation}
From $v_z=(i/\hbar)[H,z]$ one has $|\langle2|v_z|1\rangle|=E_{21}|z_{12}|/\hbar$, which at resonance is $\omega|z_{12}|$. The absorbed power per area is $N_s\hbar\omega\Gamma$. Setting it equal to $\tfrac12\sigma F^2$ leads to
\begin{equation}
\sigma(\omega)=\pi N_se^2\omega|z_{12}|^2\,G(\mathbf e)\,\delta(E_{21}-\hbar\omega).
\end{equation}
Integration over $\hbar\omega$ and the definition $\alpha=e^2/(4\pi\varepsilon_0\hbar c)$ of the fine-structure constant yield
\begin{equation}
S_z=4\pi^2\alpha N_sE_{21}|z_{12}|^2
=\frac{2\pi^2\alpha\hbar^2N_sf_{12}}{m_z},
\qquad
S_x=\rho^2S_z .
\label{eq:areas}
\end{equation}

\subsection{Inversion}

\textbf{Step 1: the dipole length.} The first form of $S_z$ in \eqref{eq:areas} contains no mass:
\begin{equation}
|z_{12}|=\left(\frac{S_z}{4\pi^2\alpha N_sE_{21}}\right)^{1/2}.
\end{equation}
The data give 3.53 nm.

\textbf{Step 2: the width.} Equation \eqref{eq:dipole} gives $L=9\pi^2|z_{12}|/16$, which is 19.6 nm.

\textbf{Step 3: the quantization mass.} Equation \eqref{eq:energy} gives $m_z=3\pi^2\hbar^2/(2L^2E_{21})$. When $L$ is expressed through the data, the energy cancels:
\begin{equation}
m_z=\frac{512\,\alpha\hbar^2N_s}{27\,S_z}.
\end{equation}
The result is 0.117 free-electron masses.

\textbf{Step 4: the principal masses.} The ratio of the areas gives $\rho=\sqrt{S_x/S_z}$, with the value 0.463. The positive root is the one that belongs to $m_l>m_t$. In units of $1/m_z$, the tensor of the valley with $s_x=s_y=1$ is
\begin{equation}
m_zw=\begin{pmatrix}1&-\rho&-\rho\\-\rho&1&-\rho\\-\rho&-\rho&1\end{pmatrix}.
\end{equation}
Its eigenvalue along $(1,1,1)$ is $1-2\rho$, and the two across that axis are $1+\rho$. Therefore
\begin{equation}
m_l=\frac{m_z}{1-2\rho},\qquad m_t=\frac{m_z}{1+\rho}.
\label{eq:masses}
\end{equation}
In free-electron masses, $m_l$ is 1.60 and $m_t$ is 0.0801.

The assumption of elongated valleys is needed here. Replacing $\rho$ by $-\rho$ leaves $E_{21}$, $S_z$ and $S_x$ unchanged, but gives flattened ellipsoids with $m_l$ equal to 0.0608 and $m_t$ equal to 0.218 free-electron masses. The four data cannot distinguish the two solutions.

\subsection{How errors in the data carry through}

Let $r_E$, $r_N$, $r_z$ and $r_x$ be the relative standard errors of $E_{21}$, $N_s$, $S_z$ and $S_x$. To first order, a relative change of a result is the sum of the relative changes of the data, each multiplied by a logarithmic derivative. For the width and the quantization mass,
\begin{equation}
\begin{aligned}
\frac{\delta L}{L}&=\frac12\left(\frac{\delta S_z}{S_z}-\frac{\delta N_s}{N_s}-\frac{\delta E_{21}}{E_{21}}\right),\\
\frac{\delta m_z}{m_z}&=\frac{\delta N_s}{N_s}-\frac{\delta S_z}{S_z}.
\end{aligned}
\label{eq:first}
\end{equation}
For independent errors the variances add, so that
\begin{equation}
r_L=\tfrac12\sqrt{r_z^2+r_N^2+r_E^2},\qquad
r_{m_z}=\sqrt{r_z^2+r_N^2}.
\end{equation}

The two errors are correlated, since both contain $S_z$ and $N_s$. The mean product of the two lines of \eqref{eq:first} is $-\tfrac12(r_z^2+r_N^2)$, and division by $r_Lr_{m_z}$ gives the correlation coefficient
\begin{equation}
C=-\sqrt{\frac{r_z^2+r_N^2}{r_z^2+r_N^2+r_E^2}},
\end{equation}
here −0.984. This matters when the results are used together. If $E_{21}$ is recomputed from $L$ and $m_z$ as though their errors were independent, its relative error comes out as $\sqrt{4r_L^2+r_{m_z}^2}$, or 3.2\,\%. With the correlation kept, $2\,\delta L/L+\delta m_z/m_z=-\delta E_{21}/E_{21}$, and the original 0.4\,\% is recovered.

For the principal masses, $\rho$ depends on the areas through $\delta\rho/\rho=\tfrac12(\delta S_x/S_x-\delta S_z/S_z)$. Differentiation of \eqref{eq:masses} gives
\begin{equation}
\begin{aligned}
\frac{\delta m_l}{m_l}&=\frac{\delta N_s}{N_s}
-\frac{1-\rho}{1-2\rho}\frac{\delta S_z}{S_z}
+\frac{\rho}{1-2\rho}\frac{\delta S_x}{S_x},\\
\frac{\delta m_t}{m_t}&=\frac{\delta N_s}{N_s}
-\frac{2+\rho}{2(1+\rho)}\frac{\delta S_z}{S_z}
-\frac{\rho}{2(1+\rho)}\frac{\delta S_x}{S_x}.
\end{aligned}
\end{equation}
In each line the coefficients of the two areas add up to $-1$. A calibration error common to both areas therefore changes each mass by the same relative amount, with the opposite sign. Independent errors act differently on $m_l$: the coefficients of $S_z$ and $S_x$ have magnitudes 7.35 and 6.35, because $1-2\rho$ is small. Adding the squares gives the final table.

\begin{center}
\begin{tabular}{lll}
Parameter & Value & Relative error \\
\hline
$L$ & 19.6 nm & 1.1\,\% \\
$m_z/m_0$ & 0.117 & 2.2\,\% \\
$m_t/m_0$ & 0.0801 & 2.2\,\% \\
$m_l/m_0$ & 1.60 & 9.9\,\%
\end{tabular}
\end{center}

Here $m_0$ is the free-electron mass. The longitudinal mass has the largest relative error of the four.

The first-order rule for $m_l$ also has to be checked against the curvature of \eqref{eq:masses}. Let $S_x$ alone change by three standard errors. The linear rule predicts a change of 19\,\% in either direction. Direct evaluation gives a rise of 23\,\% for the larger area and a fall of 16\,\% for the smaller one. The interval is lopsided towards heavy masses. The inferred $m_l$ diverges when $\rho$ reaches $1/2$, that is, when $S_x=S_z/4$. The given $S_x$ would have to grow by 16\,\% to get there.

\subsection{An error of assignment}

The sum rule suggests a tempting shortcut: to assign the whole strength, $f=1$, to the observed line. Equation \eqref{eq:areas} shows that this multiplies $m_z$ by $1/f_{12}$, and \eqref{eq:masses} passes the same factor on to $m_l$ and $m_t$. The quantization mass comes out too large by 4.1\,\%, which exceeds its standard error. If $L$ is then computed from $E_{21}$ and the wrong mass, it is multiplied by $\sqrt{f_{12}}$ and comes out too small by 2.0\,\%. The factor $f_{12}$ belongs in the inversion because $S_z$ is the area of the first line, while the value 1 belongs to the sum over all lines.